# Steady temperature drop across a thermal barrier coating: test program

```python
"""
Result under test: a flat coating of thickness L and conductivity k that
carries a steady heat flux q has the temperature drop q*L/k between its faces.
For q = 1 MW/m2, L = 250 micrometres, k = 1 W/(m K) the drop is 250 K.

Symbols: x is measured from the cold (metal) face to the hot face; q is the
magnitude of the flux flowing from hot to cold; C is heat capacity per volume;
n is refractive index; beta is the extinction coefficient for heat radiation.
All material data other than q, L and k are rough typical values for a porous
ceramic coating on an air-cooled gas-turbine blade.
"""
import numpy as np
from scipy.constants import Stefan_Boltzmann as sigma
from scipy.integrate import quad, solve_ivp

q = 1.0e6            # W/m2
L = 250e-6           # m
k = 1.0              # W/(m K)
C = 2.5e6            # J/(m3 K)
T_cold = 1200.0      # K
T_limit = 1500.0     # K, rough long-term limit of the hot face
n = 2.0
beta = 3.0e4         # 1/m
metal_radius = 5e-3  # m
expansion = 1.0e-5   # 1/K
T_room = 300.0       # K
R_interface = 1e-8   # m2 K/W
mean_free_path = 1e-9  # m

drop = q * L / k
T_hot = T_cold + drop
T_mean = T_cold + drop / 2

# Finite-volume heat balance: fixed cold face, flux q entering the hot face.
N = 200
dx = L / N
rate = k / (C * dx**2)
diagonal = np.full(N, 2.0)
diagonal[0] = 3.0    # half-cell distance to the fixed cold face
diagonal[-1] = 1.0   # no neighbour beyond the hot face
matrix = rate * (np.diag(diagonal) - np.eye(N, k=1) - np.eye(N, k=-1))
decay, modes = np.linalg.eigh(matrix)
source = np.zeros(N)
source[-1] = q / (C * dx)
source_modes = modes.T @ source


def temperature_rise(t):
    """Cell temperatures above the cold face, time t after flux switch-on."""
    return modes @ (-np.expm1(-decay * t) / decay * source_modes)


def face_drop(t):
    """Hot-face temperature above the cold face."""
    return temperature_rise(t)[-1] + q * dx / (2 * k)


tau = 4 * L**2 * C / (np.pi**2 * k)
t99 = tau * np.log(8 / np.pi**2 / 0.01)
steady = temperature_rise(50 * tau)
drop_numeric = face_drop(50 * tau)
middle_numeric = (steady[N // 2 - 1] + steady[N // 2]) / 2
flux_out = 2 * k * steady[0] / dx
assert abs(drop_numeric / drop - 1) < 1e-7
assert abs(drop_numeric - 250.0) < 1e-4
assert abs(middle_numeric / (drop / 2) - 1) < 1e-7
assert abs(flux_out / q - 1) < 1e-7
assert abs(1 / decay[0] / tau - 1) < 1e-4
assert abs(face_drop(t99) / drop - 0.99) < 1e-4


def integrated_drop(conductivity):
    """Integrate Fourier's law through the coating for k depending on T."""
    result = solve_ivp(lambda x, T: q / conductivity(T), (0, L), [T_cold],
                       rtol=1e-10, atol=1e-8)
    assert result.success
    return result.y[0, -1] - T_cold


# Conductivity proportional to 1/T, equal to k at a reference temperature.
variable_drop = {}
for name, T_ref in (("mean", T_mean), ("cold", T_cold)):
    formula = T_cold * np.expm1(q * L / (k * T_ref))
    numeric = integrated_drop(lambda T: k * T_ref / T)
    assert abs(numeric / formula - 1) < 1e-7
    variable_drop[name] = formula


# Radiative conductivity: formula against the directly summed intensity.
def k_radiative(T):
    return 16 * n**2 * sigma * T**3 / (3 * beta)


gradient = q / k
mu, weight_mu = np.polynomial.legendre.leggauss(12)
path, weight_path = np.polynomial.laguerre.laggauss(12)
T_emit = T_mean - gradient * np.outer(mu, path) / beta
intensity = (n**2 * sigma * T_emit**4 / np.pi) @ weight_path
radiative_flux = 2 * np.pi * np.sum(weight_mu * mu * intensity)
k_rad = k_radiative(T_mean)
k_rad_quadrature = -radiative_flux / gradient
# Finite temperature change over one radiation path shifts this by about 0.2 %.
assert abs(k_rad_quadrature / k_rad - 1) < 5e-3
drop_rad = q * L / (k + k_rad)
drop_rad_numeric = integrated_drop(lambda T: k + k_radiative(T))
# The estimate takes the radiative part at one fixed mean temperature.
assert abs(drop_rad / drop_rad_numeric - 1) < 1e-2
assert drop_rad_numeric < drop

# Curved coating: the same total heat crosses every cylindrical surface.
outer_radius = metal_radius + L
drop_curved = q * outer_radius * np.log(outer_radius / metal_radius) / k
drop_curved_numeric = quad(lambda r: q * outer_radius / (r * k),
                           metal_radius, outer_radius)[0]
assert abs(drop_curved / drop_curved_numeric - 1) < 1e-9

expansion_change = drop * expansion * (T_mean - T_room)
interface_drop = q * R_interface

print(f"Heat flux: {q/1e6:.1f} MW/m2")
print(f"Coating thickness: {L*1e6:.0f} micrometres")
print(f"Conductivity: {k:.1f} W/(m K)")
print(f"Temperature gradient: {gradient/1e6:.1f} K/micrometre")
print(f"Thermal resistance L/k: {L/k:.2e} m2 K/W")
print(f"Temperature drop, formula: {drop:.1f} K")
print(f"Temperature drop, finite volumes: {drop_numeric:.4f} K")
print(f"Drop across the inner half, finite volumes: {middle_numeric:.4f} K")
print(f"Flux leaving cold face, finite volumes: {flux_out/1e6:.6f} MW/m2")
print(f"Heat capacity per volume (rough): {C/1e6:.1f} MJ/(m3 K)")
print(f"Slowest time constant, formula: {tau*1e3:.2f} ms")
print(f"Slowest time constant, finite volumes: {1e3/decay[0]:.2f} ms")
print(f"Time to 99 % of the drop: {t99*1e3:.0f} ms")
print(f"Drop at that time, finite volumes: {face_drop(t99):.2f} K")
print(f"Cold-face temperature (rough): {T_cold:.0f} K")
print(f"Hot-face temperature: {T_hot:.0f} K")
print(f"Mean coating temperature: {T_mean:.0f} K")
print(f"Long-term hot-face limit (rough): {T_limit:.0f} K")
print(f"Margin below that limit: {T_limit-T_hot:.0f} K")
print(f"Drop, k ~ 1/T, k quoted at mean T: {variable_drop['mean']:.1f} K")
print(f"Drop, k ~ 1/T, k quoted at cold face: {variable_drop['cold']:.1f} K")
print(f"Refractive index (rough): {n:.1f}")
print(f"Extinction coefficient (rough): {beta:.1e} 1/m")
print(f"Optical thickness of coating: {beta*L:.1f} (no unit)")
print(f"Radiative conductivity, formula: {k_rad:.4f} W/(m K)")
print(f"Radiative conductivity, quadrature: {k_rad_quadrature:.4f} W/(m K)")
print(f"Drop with radiation, k_rad at mean T: {drop_rad:.1f} K")
print(f"Drop with radiation, integrated: {drop_rad_numeric:.1f} K")
print(f"Metal radius of curved part (rough): {metal_radius*1e3:.1f} mm")
print(f"Drop on the curved part: {drop_curved:.1f} K")
print(f"Linear expansion coefficient (rough): {expansion:.1e} 1/K")
print(f"Room temperature for cold thickness: {T_room:.0f} K")
print(f"Added drop from thickness expansion: {expansion_change:.1f} K")
print(f"Interface resistance (rough): {R_interface:.1e} m2 K/W")
print(f"Interface temperature jump: {interface_drop:.3f} K")
print(f"Carrier mean free path (rough): {mean_free_path*1e9:.0f} nm")
print(f"Mean free path / thickness: {mean_free_path/L:.1e} (no unit)")
print("done: every assertion held")
```

Output:

```
Heat flux: 1.0 MW/m2
Coating thickness: 250 micrometres
Conductivity: 1.0 W/(m K)
Temperature gradient: 1.0 K/micrometre
Thermal resistance L/k: 2.50e-04 m2 K/W
Temperature drop, formula: 250.0 K
Temperature drop, finite volumes: 250.0000 K
Drop across the inner half, finite volumes: 125.0000 K
Flux leaving cold face, finite volumes: 1.000000 MW/m2
Heat capacity per volume (rough): 2.5 MJ/(m3 K)
Slowest time constant, formula: 63.33 ms
Slowest time constant, finite volumes: 63.33 ms
Time to 99 % of the drop: 278 ms
Drop at that time, finite volumes: 247.50 K
Cold-face temperature (rough): 1200 K
Hot-face temperature: 1450 K
Mean coating temperature: 1325 K
Long-term hot-face limit (rough): 1500 K
Margin below that limit: 50 K
Drop, k ~ 1/T, k quoted at mean T: 249.2 K
Drop, k ~ 1/T, k quoted at cold face: 277.9 K
Refractive index (rough): 2.0
Extinction coefficient (rough): 3.0e+04 1/m
Optical thickness of coating: 7.5 (no unit)
Radiative conductivity, formula: 0.0938 W/(m K)
Radiative conductivity, quadrature: 0.0940 W/(m K)
Drop with radiation, k_rad at mean T: 228.6 K
Drop with radiation, integrated: 228.9 K
Metal radius of curved part (rough): 5.0 mm
Drop on the curved part: 256.1 K
Linear expansion coefficient (rough): 1.0e-05 1/K
Room temperature for cold thickness: 300 K
Added drop from thickness expansion: 2.6 K
Interface resistance (rough): 1.0e-08 m2 K/W
Interface temperature jump: 0.010 K
Carrier mean free path (rough): 1 nm
Mean free path / thickness: 4.0e-06 (no unit)
done: every assertion held
```
